\section*{Roth's effective g factor from k·p theory, for InSb and GaAs}

A free electron in a magnetic field has two spin levels separated by about $2\mu_B B$, with the spin antiparallel to the field lower. At the bottom of the conduction band of InSb the separation is roughly twenty-five times larger, and the order of the levels is reversed. In GaAs the order is also reversed, but the separation is smaller than in vacuum. The measured g factors used for comparison here are $-51$ and $-0.44$. The conduction edge in both crystals is s-like, so it carries no orbital moment at zeroth order. The question is how the crystal can change the magnetic response of the spin so strongly.

To fix the sign, let the electron charge be $-e$ with $e>0$, let $\mu_B=e\hbar/2m_0$, and write the spin term of the conduction edge as
\begin{equation}
H_{\rm spin}=\tfrac12 g^*\mu_B\,\boldsymbol\sigma\cdot\mathbf B .
\label{def}
\end{equation}
A positive $g^*$ puts spin down lowest. The free-electron value is taken as 2; its small radiative correction is far below the accuracy of what follows.

Without the field, the electron moves in the periodic potential $V$ with a spin-orbit term proportional to $(\boldsymbol\sigma\times\nabla V)\cdot\mathbf p$. With the field, $\mathbf p$ becomes $\boldsymbol\pi=\mathbf p+e\mathbf A$, and the Zeeman energy $\mu_B\boldsymbol\sigma\cdot\mathbf B$ is added. Write the wave function as $\psi=\sum_m F_m(\mathbf r)u_m(\mathbf r)$, where the $u_m$ are Bloch functions at $\mathbf k=0$ and the envelopes $F_m$ vary little over a unit cell. Since $\boldsymbol\pi(Fu)=(\boldsymbol\pi F)u+F(\mathbf pu)$, a second application gives
\begin{equation}
\pi^2(Fu)=(\pi^2F)u+2(\boldsymbol\pi F)\cdot(\mathbf pu)+F(p^2u).
\end{equation}
The last term belongs to the crystal problem at $\mathbf k=0$. Projecting on $u_n$ over a cell, with the envelopes treated as constant there, and defining $\hbar\mathbf k=\boldsymbol\pi$ acting on envelopes, one finds
\begin{equation}
\sum_m\Big[H^{(0)}_{nm}+\Big(\frac{\hbar^2k^2}{2m_0}+\mu_B\boldsymbol\sigma\cdot\mathbf B\Big)\delta_{nm}
+\frac{\hbar}{m_0}\mathbf p_{nm}\cdot\mathbf k\Big]F_m=EF_n .
\label{kp}
\end{equation}
Here $H^{(0)}$ contains the band-edge energies and the spin-orbit coupling at $\mathbf k=0$. The small spin-orbit contribution to the velocity has been dropped.

The components of $\mathbf k$ do not commute in a field. From $[p_x,A_y]=-i\hbar\,\partial_xA_y$,
\begin{equation}
[k_x,k_y]=\frac{e}{\hbar^2}\big([p_x,A_y]+[A_x,p_y]\big)
=-\frac{ie}{\hbar}(\partial_xA_y-\partial_yA_x)=-\frac{ie}{\hbar}B_z ,
\end{equation}
and hence
\begin{equation}
\mathbf k\times\mathbf k=-\frac{ie}{\hbar}\mathbf B .
\label{cross}
\end{equation}
The free electron confirms the sign. Since $(\boldsymbol\sigma\cdot\mathbf k)^2=k^2+i\boldsymbol\sigma\cdot(\mathbf k\times\mathbf k)=k^2+(e/\hbar)\boldsymbol\sigma\cdot\mathbf B$, multiplication by $\hbar^2/2m_0$ gives $\hbar^2k^2/2m_0+\mu_B\boldsymbol\sigma\cdot\mathbf B$, which is Eq.~(\ref{def}) with $g^*=2$. An antisymmetric product of two wave-vector components is therefore a magnetic energy, and a process that treats $k_xk_y$ and $k_yk_x$ differently changes the g factor if the difference depends on the spin.

Now restrict the basis to the s-like orbital $S$ of the conduction edge and the three p-like orbitals $X,Y,Z$ of the valence edge, each with two spin states. This is the eight-band model; all other bands are left out. The orbitals can be chosen real, so matrix elements of $\mathbf p=-i\hbar\nabla$ are imaginary and antisymmetric. Cubic symmetry then allows one constant between $S$ and the valence orbitals,
\begin{equation}
\frac{\hbar}{m_0}\langle S|p_\alpha|\beta\rangle=iP\,\delta_{\alpha\beta},\qquad
E_P=\frac{2m_0P^2}{\hbar^2},
\label{P}
\end{equation}
with $P$ real. Within the valence set, an element such as $\langle X|p_y|Z\rangle$ vanishes: it is antisymmetric under exchange of $X$ and $Z$, while the mirror plane of the zinc-blende lattice that exchanges $x$ and $z$ makes it symmetric.

Spin-orbit coupling acts within the valence set as $(\Delta/3)\mathbf L\cdot\boldsymbol\sigma$, where $(L_\gamma)_{\alpha\beta}=-i\epsilon_{\gamma\alpha\beta}$ are the matrices of unit angular momentum in the basis $X,Y,Z$. With $\mathbf S=\boldsymbol\sigma/2$ and $\mathbf J=\mathbf L+\mathbf S$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=J^2-L^2-S^2=j(j+1)-2-\tfrac34
=\begin{cases}\ \ 1,&j=3/2,\\-2,&j=1/2.\end{cases}
\end{equation}
The two groups are thus separated by $\Delta$. Put the zero of energy at the conduction edge. The fourfold $j=3/2$ edge lies at $-E_g$ and the split-off $j=1/2$ pair at $-(E_g+\Delta)$. The projectors on the groups are linear in $\mathbf L\cdot\boldsymbol\sigma$, because that operator has two eigenvalues:
\begin{equation}
\Pi_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad
\Pi_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}.
\label{proj}
\end{equation}
Inserting the eigenvalues 1 and $-2$ gives 1 and 0 for the first, 0 and 1 for the second.

Let $F_S$ be the two-component conduction envelope and $F_\alpha$ the valence envelopes. By Eqs.~(\ref{kp}) and (\ref{P}), the valence rows contain the source $-iPk_\beta F_S$. Near the conduction edge, $E$ and the kinetic and Zeeman energies of the valence components are small compared with $E_g$. To leading order $E-H^{(0)}$ on the valence space is then $E_g$ for $j=3/2$ and $E_g+\Delta$ for $j=1/2$, so that
\begin{equation}
F_\alpha=\sum_\beta G_{\alpha\beta}(-iPk_\beta)F_S,\qquad
G=\frac{\Pi_{3/2}}{E_g}+\frac{\Pi_{1/2}}{E_g+\Delta}.
\end{equation}
The conduction row contains $\sum_\alpha iPk_\alpha F_\alpha$. Since $(i)(-i)=1$, elimination of the valence components adds
\begin{equation}
\delta H=P^2\sum_{\alpha\beta}k_\alpha G_{\alpha\beta}k_\beta
\label{dh}
\end{equation}
to the free terms of the conduction electron. The neglected energies, and the change of normalization of $F_S$, correct the levels at second order in $B$; they do not affect the g factor in the limit $B\to0$.

The projectors have the matrix elements
\begin{align}
(\Pi_{3/2})_{\alpha\beta}&=\tfrac13\Big(2\delta_{\alpha\beta}-i\sum_\gamma\epsilon_{\gamma\alpha\beta}\sigma_\gamma\Big),\\
(\Pi_{1/2})_{\alpha\beta}&=\tfrac13\Big(\delta_{\alpha\beta}+i\sum_\gamma\epsilon_{\gamma\alpha\beta}\sigma_\gamma\Big).
\end{align}
The sum over the antisymmetric part follows from Eq.~(\ref{cross}):
\begin{equation}
-i\sum_{\alpha\beta\gamma}\epsilon_{\gamma\alpha\beta}\sigma_\gamma k_\alpha k_\beta
=-i\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf k)
=-\frac e\hbar\,\boldsymbol\sigma\cdot\mathbf B .
\end{equation}
The $j=3/2$ group contributes this term with the sign shown, and the $j=1/2$ group with the opposite sign. Equation~(\ref{dh}) becomes
\begin{equation}
\delta H=\frac{P^2}{3}\Big(\frac2{E_g}+\frac1{E_g+\Delta}\Big)k^2
-\frac{P^2e}{3\hbar}\Big(\frac1{E_g}-\frac1{E_g+\Delta}\Big)\boldsymbol\sigma\cdot\mathbf B .
\label{both}
\end{equation}

In the first term $P^2=E_P\hbar^2/2m_0$. Together with the free kinetic energy it must equal $\hbar^2k^2/2m^*$, which gives the band-edge mass
\begin{equation}
\frac{m_0}{m^*}=1+\frac{E_P}{3}\Big(\frac2{E_g}+\frac1{E_g+\Delta}\Big).
\label{mass}
\end{equation}
In the second term $P^2e/\hbar=E_P\,e\hbar/2m_0=E_P\mu_B$. Adding the free Zeeman energy and comparing with Eq.~(\ref{def}),
\begin{equation}
\tfrac12g^*=1-\frac{E_P}{3}\Big(\frac1{E_g}-\frac1{E_g+\Delta}\Big).
\end{equation}
The bracket equals $\Delta/[E_g(E_g+\Delta)]$, and Roth's formula follows:
\begin{equation}
g^*=2-\frac{2E_P\Delta}{3E_g(E_g+\Delta)} .
\label{roth}
\end{equation}

The mechanism is clearest for a spin-up electron with $\mathbf B$ along $z$ and $k_z=0$. With $k_\pm=k_x\pm ik_y$,
\begin{equation}
k_xX+k_yY=\frac{k_-}{\sqrt2}\,\frac{X+iY}{\sqrt2}+\frac{k_+}{\sqrt2}\,\frac{X-iY}{\sqrt2}.
\end{equation}
The electron makes virtual transitions to two orbitals that circulate in opposite senses. The way out and back through $X+iY$ carries $\tfrac12k_+k_-=\tfrac12(k_\perp^2-eB/\hbar)$; through $X-iY$ it carries $\tfrac12k_-k_+=\tfrac12(k_\perp^2+eB/\hbar)$, where $k_\perp^2=k_x^2+k_y^2$. Without spin-orbit coupling both have the same energy denominator, and the field terms cancel. With it, $(X+iY)\!\uparrow$ is a pure $j=3/2$ state, with inverse denominator $1/E_g$. The state $(X-iY)\!\uparrow$ has $\langle\mathbf L\cdot\boldsymbol\sigma\rangle=-1$, hence by Eq.~(\ref{proj}) weight $1/3$ in $j=3/2$ and $2/3$ in $j=1/2$. The $k_\perp^2$ parts add up to the mass term of Eq.~(\ref{both}). The explicit $\mp eB/\hbar$ parts give the spin-up shift
\begin{equation}
-\frac{P^2eB}{2\hbar}\Big[\frac1{E_g}-\frac1{3E_g}-\frac2{3(E_g+\Delta)}\Big]
=-\frac{P^2eB}{3\hbar}\Big[\frac1{E_g}-\frac1{E_g+\Delta}\Big],
\end{equation}
in agreement with Eq.~(\ref{both}). The anomalous part of the g factor is thus orbital in origin. It arises from the virtual transitions between $S$ and the circulating valence states, and the valence spin-orbit splitting ties it to the spin. It is not the sum of the moments that the valence orbitals themselves carry: in the lowest Landau level at $k_z=0$ their weight in the wave function is proportional to $B$, so those moments would contribute an energy only of order $B^2$.

The limits of Eq.~(\ref{roth}) follow this picture. For $\Delta\ll E_g$ the deviation from 2 is $-2E_P\Delta/3E_g^2$, linear in the spin-orbit splitting. For $\Delta\gg E_g$ the split-off states drop out and $g^*\to2-2E_P/3E_g$. The sign of $g^*$ changes where
\begin{equation}
E_P\Delta=3E_g(E_g+\Delta),
\label{zero}
\end{equation}
and close to this condition $g^*$ is a small difference of two larger terms.

The parameter $E_P$ can be removed in favour of the mass. The bracket in Eq.~(\ref{mass}) is $(3E_g+2\Delta)/[E_g(E_g+\Delta)]$, so
\begin{equation}
\frac{E_P}{3E_g(E_g+\Delta)}=\frac{m_0/m^*-1}{3E_g+2\Delta},
\qquad
g^*=2-2\Big(\frac{m_0}{m^*}-1\Big)\frac{\Delta}{3E_g+2\Delta}.
\label{gm}
\end{equation}
Within the eight-band model the mass and the g factor are not independent. For a light mass and $\Delta\gg E_g$ this gives $g^*\approx-m_0/m^*$. The cyclotron energy is $\hbar eB/m^*=2\mu_BB\,m_0/m^*$, so in this limit the spin splitting is half the Landau-level spacing.

For InSb take the rough values $E_g=0.24$, $\Delta=0.81$ and $E_P=23$~eV. The two valence groups contribute
\begin{equation}
-\frac{2\times23}{3\times0.24}=-63.9,\qquad
+\frac{2\times23}{3\times1.05}=+14.6 ,
\end{equation}
and therefore $g^*=2-49.3=-47.3$. The magnitude falls short of 51 by 3.7, or 7\% of 51. The large negative value comes from the small gap, which acts in two ways. It makes the $j=3/2$ term itself large, and it puts the $j=3/2$ states more than four times closer in energy than the split-off states, so the cancellation between the groups is weak. With $E_g=1.5$~eV and the other two inputs unchanged, the valence contributions would add up to only $-3.6$. Equation~(\ref{mass}) gives $m^*=0.0139\,m_0$, close to the rough known mass $0.014\,m_0$. The spin splitting is then $47.3\times0.0139/2=0.33$ of the Landau-level spacing, below the limiting value of one half because $\Delta$ is not large enough compared with $E_g$.

The remaining difference can be examined through the inputs. Varying each of the three by half a unit of its last digit moves $g^*$ between $-49.7$ and $-44.9$, so rounding alone does not reach $-51$. Since $g^*$ changes by $-2.14$ per eV of $E_P$, the comparison value would need $E_P=23+3.71/2.14=24.7$~eV. The mass would then be $0.0129\,m_0$, about 8\% below $0.014\,m_0$. Taking $E_P$ from the rough mass instead gives 22.8~eV and $g^*=-46.8$. The model accounts for the sign and most of the size of the effect in InSb. These numbers do not decide how the last few units divide between the rough inputs and the omitted bands.

For GaAs take $E_g=1.5$, $\Delta=0.34$ and $E_P=29$~eV, again rough values. The contributions are
\begin{equation}
-\frac{2\times29}{3\times1.5}=-12.89,\qquad
+\frac{2\times29}{3\times1.84}=+10.51 ,
\end{equation}
with sum $-2.38$, so that $g^*=-0.38$. This lies within 0.06 of $-0.44$, but the agreement carries little weight. The gap is now larger than $\Delta$, the two groups nearly cancel, and what is left nearly cancels the free value 2. Varying the inputs by half a unit of their last digits spreads $g^*$ from $-0.61$ to $-0.18$. By Eq.~(\ref{zero}) the sign changes at $E_P=3\times1.5\times1.84/0.34=24.4$~eV, not far below the value used.

The mass provides a sharper test. With $E_P=29$~eV, Eq.~(\ref{mass}) gives $0.052\,m_0$, whereas the known mass is roughly $0.067\,m_0$. If $E_P$ is instead chosen to reproduce that mass,
\begin{equation}
E_P=\frac{3\,(1/0.067-1)}{2/1.5+1/1.84}\ {\rm eV}=22.3\ {\rm eV},
\end{equation}
and Eq.~(\ref{roth}) then yields $g^*=+0.17$, with the wrong sign. Conversely, $g^*=-0.44$ requires $E_P=29.7$~eV and a mass of $0.051\,m_0$. With these values of $E_g$ and $\Delta$, no single $E_P$ gives both the g factor and the mass of GaAs in the eight-band model.

Rounding does not remove the conflict: if $E_g$, $\Delta$ and the mass are varied by half a unit of their last digits, Eq.~(\ref{gm}) gives $g^*$ between $+0.08$ and $+0.26$, still with the wrong sign. The conflict therefore points to what has been left out. A further band at energy $E_n$ adds a second-order term with denominator $-E_n$, measured from the conduction edge. For a band above the edge this term lowers the energy at finite $k$ and so makes the mass heavier, which is the direction needed for GaAs at $E_P=29$~eV. If that band is itself split by spin-orbit coupling, it also changes $g^*$, by an amount Eq.~(\ref{roth}) does not contain. In InSb a change of a few tenths in $g^*$ would hardly be noticed; in GaAs it would be comparable with $g^*$ itself.

The formula also has a limit in field strength, set by the energies neglected beside $E_g$. Suppose $E$ is kept in the valence denominators, so that $E_g\to E_g+E$ in Eqs.~(\ref{mass}) and (\ref{roth}). In the lowest Landau level at $k_z=0$, $k^2=eB/\hbar$, and the two spin energies obey
\begin{equation}
E_\pm=\varepsilon(E_\pm)\pm\tfrac12g^*(E_\pm)\mu_BB,\qquad
\varepsilon(E)=\mu_BB\,\frac{m_0}{m^*(E)} .
\end{equation}
Subtracting the two equations and expanding about the mean energy $\bar E$, to leading order in the splitting, gives the observed g factor
\begin{equation}
\frac{E_+-E_-}{\mu_BB}\approx\frac{g^*(\bar E)}{1-\varepsilon'(\bar E)} .
\label{field}
\end{equation}
For InSb at 1~T, $\mu_BB=5.79\times10^{-5}$~eV and $\bar E\approx5.79\times10^{-5}/0.0139=0.0042$~eV. The larger denominators reduce the valence part of $g^*$ by about 2\%, to $-48.2$, so $g^*(\bar E)\approx-46.2$. The derivative, evaluated at the edge, is
\begin{equation}
\varepsilon'\approx-\mu_BB\,\frac{E_P}{3}\Big[\frac2{E_g^2}+\frac1{(E_g+\Delta)^2}\Big]\approx-0.016 ,
\end{equation}
and Eq.~(\ref{field}) gives $-46.2/1.016\approx-45.5$. Evaluating $\bar E$ and $\varepsilon'$ self-consistently instead of at the edge gives $\bar E=0.0041$~eV, $\varepsilon'=-0.015$ and $-45.6$. Diagonalizing the full eight-band matrix, with the envelopes expanded in harmonic-oscillator states on which $k_\pm$ act as ladder operators, gives $-45.6$. A field of 1~T thus lowers the magnitude in InSb by about 4\% of its zero-field value. In GaAs, where the gap is larger and the cyclotron energy smaller, the same diagonalization changes $g^*$ from $-0.382$ to $-0.377$. The size of this shift depends in part on the kinetic and Zeeman terms of the valence components, which the model keeps only in free-electron form; without them the value at 1~T is $-0.378$. With or without them, the shift is far smaller than the uncertainty from $E_P$ and the omitted bands.

Numerical values quoted here were computed with a short program.
